# Infrared carbonyl and nitrosyl stretches of cobalt tricarbonyl nitrosyl: a numerical check

```python
"""Ligand-stretch infrared bands of Co(CO)3(NO) with C3v symmetry.

Result under test: the CO stretches span A1+E and the NO stretch A1, so
three fundamentals are allowed: two mainly carbonyl, one mainly nitrosyl.
k_co, k_no: bond force constants; k_cc, k_cn: CO-CO and CO-NO couplings;
mu_co, mu_no: reduced masses; theta: N-Co-C angle; phi: A1 mixing angle.
Force constants are in eV/angstrom^2, masses in u, energies in eV.
Dipole derivatives are relative to that of CO, along outward bonds.
All force constants and geometries are round model inputs.
"""
import numpy as np
from scipy import constants as sc

rng = np.random.default_rng(7)
energy_unit = sc.hbar * np.sqrt(sc.e / (1e-20 * sc.atomic_mass)) / sc.e
to_wavenumber = sc.e / (sc.h * sc.c * 100)
m_c, m_n, m_o, m_co, m_c13 = 12.0, 14.00307, 15.99491, 58.93319, 13.00335
k_co, k_no, k_cc, k_cn = 107.0, 90.0, 2.0, 2.0
k_metal_c, k_metal_n = 13.0, 22.0
k_linear_c, k_linear_n, k_angle = 3.0, 4.0, 1.0
r_metal_c, r_co, r_metal_n, r_no = 1.83, 1.14, 1.67, 1.16
theta = np.radians(110.0)
flux_co, flux_no = 1.0, 1.0
temperature = 300.0
mu_co = m_c * m_o / (m_c + m_o)
mu_no = m_n * m_o / (m_n + m_o)

# Geometry: Co, N, O, then C,O for each carbonyl
azimuths = np.array([0, 2 * np.pi / 3, 4 * np.pi / 3])
co_dirs = np.array([[np.sin(theta) * np.cos(a), np.sin(theta) * np.sin(a),
                     np.cos(theta)] for a in azimuths])
directions = np.vstack([co_dirs, [0, 0, 1]])
positions = [np.zeros(3), np.array([0, 0, r_metal_n]),
             np.array([0, 0, r_metal_n + r_no])]
for u in co_dirs:
    positions += [r_metal_c * u, (r_metal_c + r_co) * u]
positions = np.array(positions)
masses = np.array([m_co, m_n, m_o] + [m_c, m_o] * 3)
ligands = [(3, 4), (5, 6), (7, 8), (1, 2)]


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


mirror = np.diag([1.0, -1.0, 1.0])
candidates = [rotation(a) for a in azimuths]
candidates += [rotation(a) @ mirror for a in azimuths]


def surviving_operations(xyz):
    """Return operations mapping every atom onto one of the same mass."""
    found = []
    for op in candidates:
        perm = np.zeros((9, 9))
        for i in range(9):
            dist = np.linalg.norm(xyz - op @ xyz[i], axis=1)
            for j in np.where(dist < 1e-7)[0]:
                if masses[i] == masses[j]:
                    perm[j, i] = 1
        if np.all(perm.sum(axis=0) == 1):
            found.append((op, np.kron(perm, op)))
    return found


operations = surviving_operations(positions)
assert len(operations) == 6
bent = positions.copy()
bent[2, 0] += 0.3
bent_order = len(surviving_operations(bent))
assert bent_order == 2


def internals(flat):
    """Ligand stretches, metal stretches, linear bends, metal angles."""
    x = flat.reshape(9, 3)
    ligand_vec = [x[b] - x[a] for a, b in ligands]
    metal_vec = [x[a] - x[0] for a, b in ligands]
    lig_len = [np.linalg.norm(v) for v in ligand_vec]
    met_len = [np.linalg.norm(v) for v in metal_vec]
    lig_u = [v / r for v, r in zip(ligand_vec, lig_len)]
    met_u = [v / r for v, r in zip(metal_vec, met_len)]
    bends = np.concatenate([a - b for a, b in zip(lig_u, met_u)])
    angles = [np.arccos(met_u[i] @ met_u[j])
              for i in range(4) for j in range(i)]
    return np.concatenate([lig_len, met_len, bends, angles])


step = 1e-4
x0 = positions.ravel()
b_matrix = np.array([(internals(x0 + step * e) - internals(x0 - step * e))
                     / (2 * step) for e in np.eye(27)]).T
stretch_b = b_matrix[:4]
stretch_ops = [stretch_b @ big @ stretch_b.T / 2 for _, big in operations]

# Reduction of bond representations obtained from Cartesian motion
table = {"A1": np.array([1, 1, 1, 1, 1, 1]),
         "A2": np.array([1, 1, 1, -1, -1, -1]),
         "E": np.array([2, -1, -1, 0, 0, 0])}
chi_co = np.array([np.trace(s[:3, :3]) for s in stretch_ops])
chi_no = np.array([s[3, 3] for s in stretch_ops])
count_co = np.array([chi_co @ row / 6 for row in table.values()])
count_no = np.array([chi_no @ row / 6 for row in table.values()])
assert np.allclose(count_co, [1, 0, 1], atol=1e-6)
assert np.allclose(count_no, [1, 0, 0], atol=1e-6)

# General C3v force and dipole tensors, with no chosen force constants
raw = rng.normal(size=(4, 4))
raw = raw + raw.T
general_force = sum(s.T @ raw @ s for s in stretch_ops) / 6
raw_dipole = rng.normal(size=(3, 4))
general_dipole = sum(op.T @ raw_dipole @ s
                     for (op, _), s in zip(operations, stretch_ops)) / 6
values, vectors = np.linalg.eigh(general_force)
gaps = np.diff(values)
assert np.sum(gaps < 1e-6) == 1
pair = int(np.argmin(gaps))
for mode in range(4):
    d = general_dipole @ vectors[:, mode]
    if mode in (pair, pair + 1):
        assert abs(d[2]) < 1e-6 and np.linalg.norm(d[:2]) > 1e-4
    else:
        assert np.linalg.norm(d[:2]) < 1e-6 and abs(d[2]) > 1e-4

# Selection rule in the complete Cartesian space
raw_dipole = rng.normal(size=(3, 27))
cart_dipole = sum(op.T @ raw_dipole @ big for op, big in operations) / 6
projectors = {name: row[0] / 6 * sum(c * big for c, (_, big)
              in zip(row, operations)) for name, row in table.items()}
assert np.linalg.norm(cart_dipole @ projectors["A2"]) < 1e-10
assert np.linalg.norm((cart_dipole @ projectors["A1"])[:2]) < 1e-10
assert np.linalg.norm((cart_dipole @ projectors["E"])[2]) < 1e-10
assert np.linalg.norm(cart_dipole @ projectors["A1"]) > 1e-3
assert np.linalg.norm(cart_dipole @ projectors["E"]) > 1e-3


def ligand_force(coupling):
    force = np.full((4, 4), k_cc)
    np.fill_diagonal(force, k_co)
    force[3, :] = force[:, 3] = coupling
    force[3, 3] = k_no
    return force


def four_bond_model(coupling, reduced=None):
    """Diagonalize four bonds; return energies and dipole strengths."""
    if reduced is None:
        reduced = np.array([mu_co] * 3 + [mu_no])
    root = np.sqrt(reduced)
    lam, vec = np.linalg.eigh(ligand_force(coupling) / np.outer(root, root))
    flux = np.array([flux_co] * 3 + [flux_no])
    dip = (directions.T * flux / root) @ vec
    return energy_unit * np.sqrt(lam), np.sum(dip**2, axis=0)


def cartesian_model(metal=True, bends=True):
    """Diagonalize all 27 mass-weighted Cartesian coordinates."""
    force = np.zeros((26, 26))
    force[:4, :4] = ligand_force(k_cn)
    if metal:
        force[4:8, 4:8] = np.diag([k_metal_c] * 3 + [k_metal_n])
    if bends:
        force[8:, 8:] = np.diag([k_linear_c] * 9 + [k_linear_n] * 3
                                + [k_angle] * 6)
    root = np.sqrt(np.repeat(masses, 3))
    hess = b_matrix.T @ force @ b_matrix / np.outer(root, root)
    lam, vec = np.linalg.eigh(hess)
    flux = np.array([flux_co] * 3 + [flux_no])
    dip = (directions.T * flux) @ stretch_b @ (vec / root[:, None])
    return lam, vec, np.sum(dip**2, axis=0)


# Closed formulas for energies, mixing and strengths
a_block = (k_co + 2 * k_cc) / mu_co
d_block = k_no / mu_no
b_block = np.sqrt(3) * k_cn / np.sqrt(mu_co * mu_no)
half_gap = np.sqrt(((a_block - d_block) / 2)**2 + b_block**2)
mean_block = (a_block + d_block) / 2
e_no = energy_unit * np.sqrt(mean_block - half_gap)
e_a1 = energy_unit * np.sqrt(mean_block + half_gap)
e_e = energy_unit * np.sqrt((k_co - k_cc) / mu_co)
phi = 0.5 * np.arctan2(2 * b_block, a_block - d_block)
dip_s = np.sqrt(3) * flux_co * np.cos(theta) / np.sqrt(mu_co)
dip_n = flux_no / np.sqrt(mu_no)
i_a1 = (np.cos(phi) * dip_s + np.sin(phi) * dip_n)**2
i_no = (-np.sin(phi) * dip_s + np.cos(phi) * dip_n)**2
i_e = 3 * flux_co**2 * np.sin(theta)**2 / mu_co

formula_energy = np.array([e_no, e_e, e_e, e_a1])
energy4, strength4 = four_bond_model(k_cn)
lam_limit, _, strength_limit = cartesian_model(False, False)
assert np.allclose(energy4, formula_energy, atol=1e-10)
assert np.allclose(energy_unit * np.sqrt(lam_limit[-4:]), formula_energy,
                   atol=1e-7)
for s in (strength4, strength_limit[-4:]):
    assert np.allclose([s[0], s[1] + s[2], s[3]], [i_no, i_e, i_a1],
                       atol=1e-6)
_, unmixed = four_bond_model(0.0)
ratio_unmixed = unmixed[3] / (unmixed[1] + unmixed[2])
assert np.isclose(ratio_unmixed, 1 / np.tan(theta)**2)
assert i_a1 < unmixed[3]
_, reversed_sign = four_bond_model(-k_cn)
assert reversed_sign[3] > unmixed[3]

# Coupling at which the allowed upper A1 band is accidentally dark
phi_dark = np.arctan(-dip_s / dip_n)
k_dark = (np.tan(2 * phi_dark) * (a_block - d_block) / 2
          * np.sqrt(mu_co * mu_no / 3))
_, dark_strength = four_bond_model(k_dark)
assert dark_strength[3] < 1e-12

# Complete harmonic force field, including metal motion
lam, modes, strength = cartesian_model()
assert np.sum(np.abs(lam) < 1e-5) == 6
full_energy = energy_unit * np.sqrt(lam[6:])
full4 = full_energy[-4:]
assert abs(full4[1] - full4[2]) < 1e-7
assert full4[0] < full4[1] < full4[3]
vib_projector = modes[:, 6:] @ modes[:, 6:].T
vib_count = [np.trace(projectors[n] @ vib_projector) / table[n][0]
             for n in table]
assert np.allclose(vib_count, [6, 1, 7], atol=1e-5)
lam_metal, _, _ = cartesian_model(True, False)
shift_full = full4 - energy4
shift_metal = energy_unit * np.sqrt(lam_metal[-4:]) - energy4
assert np.allclose(shift_metal, shift_full, rtol=0.10)
first_order = energy_unit * np.sqrt((k_co - k_cc) / mu_co
              + k_metal_c * m_o / (m_c * (m_c + m_o))) - e_e
assert np.isclose(first_order, shift_full[1], rtol=0.15)
highest_other = full_energy[-5]
assert 2 * highest_other < full4[0]
full_e_strength = strength[-3] + strength[-2]

# One carbon-13 removes the threefold axis
mu_13 = m_c13 * m_o / (m_c13 + m_o)
energy13, strength13 = four_bond_model(
    k_cn, np.array([mu_13, mu_co, mu_co, mu_no]))
assert np.min(np.abs(energy13 - e_e)) < 1e-10
assert np.min(np.diff(energy13)) > 1e-5 and np.min(strength13) > 1e-3
abundance13 = 0.011
fraction13 = 3 * abundance13 * (1 - abundance13)**2


def morse_shift(force, mass, depth):
    """Compare the Morse fundamental on a grid with its closed formula."""
    dx = 0.01
    x = np.arange(-0.4, 0.8, dx)
    n = np.arange(len(x))
    diff = n[:, None] - n[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3,
                       2.0 * (1 - 2 * (np.abs(diff) % 2)) / safe**2)
    kinetic *= energy_unit**2 / (2 * mass * dx**2)
    width = np.sqrt(force / (2 * depth))
    levels = np.linalg.eigvalsh(
        kinetic + np.diag(depth * (1 - np.exp(-width * x))**2))
    harmonic = energy_unit * np.sqrt(force / mass)
    shift = levels[1] - levels[0] - harmonic
    assert np.isclose(shift, -harmonic**2 / (2 * depth), atol=1e-6)
    return shift


depth_co, depth_no = 11.0, 6.5
anh_co = morse_shift(k_co, mu_co, depth_co)
anh_no = morse_shift(k_no, mu_no, depth_no)

# Rotational envelope in the near-spherical-top estimate
thermal = sc.k * temperature / sc.e
centered = positions - masses @ positions / masses.sum()
inertia = (np.sum(masses * np.sum(centered**2, axis=1)) * np.eye(3)
           - (centered.T * masses) @ centered)
rot = energy_unit**2 / (2 * np.diag(inertia))
rot_mean = rot.mean()
j = np.arange(1, 500)
weight = (2 * j + 1) * np.exp(-rot_mean * j * (j + 1) / thermal)
j_r = j[np.argmax(weight * (2 * j + 3))]
j_p = j[np.argmax(weight * (2 * j - 1))]
branch_gap = 2 * rot_mean * (j_r + 1 + j_p)
assert np.isclose(branch_gap, 4 * np.sqrt(rot_mean * thermal), rtol=0.03)
assert branch_gap < e_a1 - e_e


def show(label, *numbers, unit="", digits=5):
    print(label + ":", *[f"{v:.{digits}f}" for v in numbers], unit)


show("Input k_CO k_NO k_CO-CO k_CO-NO", k_co, k_no, k_cc, k_cn,
     unit="eV/A^2", digits=1)
show("Input k_Co-C k_Co-N", k_metal_c, k_metal_n, unit="eV/A^2", digits=1)
show("Input bends CoCO CoNO L-Co-L", k_linear_c, k_linear_n, k_angle,
     unit="eV/rad^2", digits=1)
show("Input lengths CoC CO CoN NO", r_metal_c, r_co, r_metal_n, r_no,
     unit="A", digits=2)
show("Input N-Co-C angle", np.degrees(theta), unit="degree", digits=1)
show("Input dipole derivatives CO NO", flux_co, flux_no,
     unit="relative", digits=1)
show("Masses C N O Co C13", m_c, m_n, m_o, m_co, m_c13, unit="u")
show("Reduced masses CO NO", mu_co, mu_no, unit="u", digits=4)
show("Energy for 1 eV/A^2 and 1 u", energy_unit, unit="eV", digits=6)
show("CO characters E C3 mirror", *(chi_co[[0, 1, 3]] + 0.0), digits=0)
show("CO counts A1 A2 E", *np.abs(count_co), digits=0)
show("NO counts A1 A2 E", *np.abs(count_no), digits=0)
show("All vibrations A1 A2 E", *vib_count, digits=0)
show("Operations left if NO bends", bent_order, digits=0)
show("A1 block a d b", a_block, d_block, b_block, unit="eV/(A^2 u)",
     digits=4)
show("Mixing angle", np.degrees(phi), unit="degree", digits=2)
show("NO share of upper A1", 100 * np.sin(phi)**2, unit="%", digits=2)
show("Band energies NO, CO E, CO A1", e_no, e_e, e_a1, unit="eV")
show("Same bands", *(to_wavenumber * np.array([e_no, e_e, e_a1])),
     unit="cm^-1", digits=0)
show("CO A1 minus E", e_a1 - e_e, unit="eV")
show("Strengths NO, CO E, CO A1", i_no / i_e, 1.0, i_a1 / i_e,
     unit="relative to E", digits=4)
show("CO A1/E without NO mixing", ratio_unmixed, digits=4)
show("CO A1/E with k_CO-NO reversed", reversed_sign[3] / i_e, digits=4)
show("k_CO-NO for dark upper A1", k_dark, unit="eV/A^2", digits=2)
show("Full-model bands NO, E, A1", full4[0], full4[1], full4[3], unit="eV")
show("Full-model shifts NO, E, A1", shift_full[0], shift_full[1],
     shift_full[3], unit="eV")
show("First-order E shift from Co-C", first_order, unit="eV")
show("Full-model strengths NO E A1", strength[-4] / full_e_strength, 1.0,
     strength[-1] / full_e_strength, unit="relative to E", digits=4)
show("Highest other mode and its double", highest_other,
     2 * highest_other, unit="eV")
show("Input Morse depths CO NO", depth_co, depth_no, unit="eV", digits=1)
show("Morse shifts CO NO", anh_co, anh_no, unit="eV")
show("Temperature", temperature, unit="K", digits=0)
show("Thermal energy", thermal, unit="eV")
print(f"Boltzmann factor NO stretch: {np.exp(-e_no / thermal):.2e}")
show("Lowest full-model mode", full_energy[0], unit="eV")
show("Its Boltzmann factor", np.exp(-full_energy[0] / thermal), digits=3)
show("Rotational constants x y z", *(1e6 * rot), unit="micro-eV", digits=3)
show("P-R branch separation", branch_gap, unit="eV")
show("Input C13 abundance", 100 * abundance13, unit="%", digits=1)
show("Molecules with one C13", 100 * fraction13, unit="%", digits=2)
show("One-C13 bands NO and three CO", *energy13, unit="eV")
show("One-C13 strengths in that order", *(strength13 / i_e),
     unit="relative to parent E", digits=4)
print("finished without a failed check")
```

Output:

```
Input k_CO k_NO k_CO-CO k_CO-NO: 107.0 90.0 2.0 2.0 eV/A^2
Input k_Co-C k_Co-N: 13.0 22.0 eV/A^2
Input bends CoCO CoNO L-Co-L: 3.0 4.0 1.0 eV/rad^2
Input lengths CoC CO CoN NO: 1.83 1.14 1.67 1.16 A
Input N-Co-C angle: 110.0 degree
Input dipole derivatives CO NO: 1.0 1.0 relative
Masses C N O Co C13: 12.00000 14.00307 15.99491 58.93319 13.00335 u
Reduced masses CO NO: 6.8562 7.4664 u
Energy for 1 eV/A^2 and 1 u: 0.064654 eV
CO characters E C3 mirror: 3 0 1 
CO counts A1 A2 E: 1 0 1 
NO counts A1 A2 E: 1 0 0 
All vibrations A1 A2 E: 6 1 7 
Operations left if NO bends: 2 
A1 block a d b: 16.1897 12.0540 0.4842 eV/(A^2 u)
Mixing angle: 6.59 degree
NO share of upper A1: 1.32 %
Band energies NO, CO E, CO A1: 0.22395 0.25302 0.26059 eV
Same bands: 1806 2041 2102 cm^-1
CO A1 minus E: 0.00758 eV
Strengths NO, CO E, CO A1: 0.3927 1.0000 0.0864 relative to E
CO A1/E without NO mixing: 0.1325 
CO A1/E with k_CO-NO reversed: 0.1841 
k_CO-NO for dark upper A1: 17.09 eV/A^2
Full-model bands NO, E, A1: 0.23234 0.25833 0.26569 eV
Full-model shifts NO, E, A1: 0.00839 0.00531 0.00509 eV
First-order E shift from Co-C: 0.00506 eV
Full-model strengths NO E A1: 0.3926 1.0000 0.0845 relative to E
Highest other mode and its double: 0.06895 0.13789 eV
Input Morse depths CO NO: 11.0 6.5 eV
Morse shifts CO NO: -0.00297 -0.00388 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Boltzmann factor NO stretch: 1.73e-04
Lowest full-model mode: 0.00802 eV
Its Boltzmann factor: 0.733 
Rotational constants x y z: 4.439 4.439 4.352 micro-eV
P-R branch separation: 0.00135 eV
Input C13 abundance: 1.1 %
Molecules with one C13: 3.23 %
One-C13 bands NO and three CO: 0.22392 0.24855 0.25302 0.25939 eV
One-C13 strengths in that order: 0.3947 0.4548 0.5000 0.1129 relative to parent E
finished without a failed check
```
